# Even-odd energy alternation in films of independent half-filled tight-binding columns: verification in Python

```python
# Result under test: an open chain of n sites (hopping -t, two spins, n electrons)
# has ground energy 2t[1 - 1/sin(x)] for even n and 2t[1 - cot(x)] for odd n,
# x = pi/(2(n+1)). The odd branch lies 2t tan(x/2) above the even branch, which
# tends to pi t/(2(n+1)). A film of independent columns has this energy per column.
# split(f, n) = f(n+1) + f(n-1) - 2 f(n): cost of turning two columns of height n
# into heights n+1 and n-1. Neglected effects are sized at the end:
# temperature, in-plane hopping, on-site repulsion, contact to a substrate.
import itertools
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.linalg import eigvalsh_tridiagonal

t = 1.0                 # hopping along the column, eV
spacing = 0.3           # layer spacing, nm
layers = 10             # example thickness
temperature = 300.0     # K
kT = boltzmann * temperature / charge   # eV


def hopping_matrix(n):
    return -t * (np.eye(n, k=1) + np.eye(n, k=-1))


LEVELS = {n: np.linalg.eigvalsh(hopping_matrix(n)) for n in range(1, 203)}


def filled_energy(n, electrons):
    return np.repeat(LEVELS[n], 2)[:electrons].sum()


def energy(n):
    return filled_energy(n, n)


def even_branch(n):
    return 2 * t * (1 - 1 / np.sin(np.pi / (2 * (n + 1))))


def odd_branch(n):
    return 2 * t * (1 - 1 / np.tan(np.pi / (2 * (n + 1))))


def split(f, n, step=1):
    return f(n + step) + f(n - step) - 2 * f(n)


# --- levels, exact sums and the gap between the branches
for n in range(1, 203):
    j = np.arange(1, n + 1)
    assert np.allclose(LEVELS[n], -2 * t * np.cos(np.pi * j / (n + 1)), atol=1e-11)
    formula = odd_branch(n) if n % 2 else even_branch(n)
    assert abs(energy(n) - formula) < 1e-9
    # gap formula against the diagonalized energy and the other branch
    other = even_branch(n) if n % 2 else odd_branch(n)
    gap = (energy(n) - other) * (1 if n % 2 else -1)
    assert abs(gap - 2 * t * np.tan(np.pi / (4 * (n + 1)))) < 1e-9

# --- weight of the zero-energy state on odd sites
for n in (3, 9, 21):
    weight = np.linalg.eigh(hopping_matrix(n))[1][:, n // 2] ** 2
    assert np.allclose(weight[::2], 2 / (n + 1), atol=1e-10)
    assert np.allclose(weight[1::2], 0, atol=1e-10)

# --- neutral filling is the minimum at zero chemical potential
for n in range(1, 31):
    assert min(filled_energy(n, q) for q in range(2 * n + 1)) > energy(n) - 1e-10

# --- large-n expansion, from the diagonalized energies
coefficient = {}
for n in (200, 201):
    m = n + 1
    coefficient[n] = (energy(n) - 2 * t + 4 * t * m / np.pi) * m / (np.pi * t)
assert abs(coefficient[200] + 1 / 6) < 1e-4
assert abs(coefficient[201] - 1 / 3) < 1e-4

# --- signs and 1/(n+1) law of the splitting energy
for n in range(2, 201):
    sign = -1 if n % 2 else 1
    assert sign * split(energy, n) > 0
    if n >= 4:
        m = n + 1
        relative = sign * split(energy, n) * m / (np.pi * t) - 1
        assert abs(relative) * m**2 < 1.0
for n in range(3, 61):      # two-layer exchange: even concave, odd convex
    assert (1 if n % 2 else -1) * split(energy, n, 2) > 0


# --- temperature: explicit level sum against the Poisson-summed form;
# columns exchange electrons with a shared reservoir at zero chemical potential,
# so only the mean electron number per column is n
def free_energy(n):
    return -2 * kT * np.logaddexp(0, -LEVELS[n] / kT).sum()


def free_oscillation(n):
    p = np.arange(1, 61)
    sign = np.ones(60) if n % 2 else (-1.0) ** p
    return np.sum(2 * kT * sign / (p * np.sinh(np.pi * p * (n + 1) * kT / t)))


for n in (10, 11, 20, 21, 40, 41):
    direct, wave = split(free_energy, n), split(free_oscillation, n)
    assert abs(direct / wave - 1) < 0.02   # linearized spectrum, finite n


# --- in-plane hopping on a square lattice, average over a midpoint mesh;
# coupled columns have no separate energies, so split here compares uniform films
# (energy per column of wide regions, without step energies)
def layer_energy(n, hop, mesh):
    c = np.cos(np.pi * (np.arange(mesh) + 0.5) / mesh)
    plane = -2 * hop * (c[:, None] + c[None, :])
    return -sum(np.abs(level + plane).mean() for level in LEVELS[n])


def plane_split(n, hop, mesh=600):
    return split(lambda q: layer_energy(q, hop, mesh), n)


weak = 0.02
for n in (9, 10, 11):
    shift = layer_energy(n, weak, 600) - energy(n)
    expected = -16 * weak / np.pi**2 if n % 2 else 0.0
    assert abs(shift - expected) < 1e-5
mesh_shift = plane_split(layers, t, 600) - plane_split(layers, t, 300)
assert abs(mesh_shift) < 2e-4


# --- on-site repulsion: many-electron diagonalization of short chains
def one_spin_space(n, electrons):
    states = list(itertools.combinations(range(n), electrons))
    index = {s: i for i, s in enumerate(states)}
    hop = np.zeros((len(states), len(states)))
    occupation = np.zeros((len(states), n))
    for s, i in index.items():
        occupation[i, list(s)] = 1
        for site in s:
            if site + 1 < n and site + 1 not in s:
                moved = tuple(sorted((set(s) - {site}) | {site + 1}))
                hop[i, index[moved]] = hop[index[moved], i] = -t
    return hop, occupation


def hubbard_energy(n, repulsion):
    hop_up, occ_up = one_spin_space(n, (n + 1) // 2)
    hop_down, occ_down = one_spin_space(n, n // 2)
    h = np.kron(hop_up, np.eye(len(hop_down)))
    h += np.kron(np.eye(len(hop_up)), hop_down)
    h += repulsion * np.diag((occ_up @ occ_down.T).ravel())
    return np.linalg.eigvalsh(h)[0]


for n in (2, 3, 4, 5):
    assert abs(hubbard_energy(n, 0.0) - energy(n)) < 1e-9
    slope = (hubbard_energy(n, 1e-3) - hubbard_energy(n, -1e-3)) / 2e-3
    expected = n / 4 - (1 / (2 * (n + 1)) if n % 2 else 0)
    assert abs(slope - expected) < 1e-5
repulsion = 1.0         # eV
split5_free = split(energy, 5)
split5_full = split(lambda q: hubbard_energy(q, repulsion), 5)
split5_first = split5_free + repulsion / 6


def first_order_shift(n):
    return -repulsion / (2 * (n + 1)) if n % 2 else 0.0


# --- substrate: bottom site joined to a long metallic chain by hopping "link";
# averaging two successive lead lengths removes the lead's own alternation
def contact_split(n, link, lead):
    def total(q):
        value = 0.0
        for length in (lead, lead + 1):
            off = -t * np.ones(q + length - 1)
            off[q - 1] = -link
            ev = eigvalsh_tridiagonal(np.zeros(q + length), off,
                                      lapack_driver="sterf")
            value -= np.abs(ev).sum() / 2
        return value
    return split(total, n)


link = 0.3              # eV
contact = contact_split(layers, link, 1000)
lead_shift = contact_split(layers, link, 2000) - contact
matched = contact_split(layers, t, 1000)
assert abs(lead_shift) < 1e-3
assert abs(matched) < 1e-4

# --- printed numbers
m = layers + 1
print(f"hopping t = {t:.2f} eV, full bulk bandwidth 4t = {4*t:.2f} eV")
print(f"layer spacing = {spacing:.2f} nm, layers N = {layers}, "
      f"thickness = {layers*spacing:.2f} nm")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
for n in range(8, 13):
    print(f"N = {n}: energy per column = {energy(n):.5f} eV, "
          f"splitting energy D = {split(energy, n):+.5f} eV")
print(f"even branch at N = {layers}: {even_branch(layers):.5f} eV")
print(f"odd branch continued to N = {layers}: {odd_branch(layers):.5f} eV")
gap10 = odd_branch(layers) - even_branch(layers)
print(f"branch gap A at N = {layers}: {gap10:.5f} eV per column")
print(f"leading law pi t/(2(N+1)): {np.pi*t/(2*m):.5f} eV")
print(f"branch gap per atom A/N: {gap10/layers:.5f} eV")
print(f"leading law for D, pi t/(N+1): {np.pi*t/m:.5f} eV")
print(f"1/(N+1) coefficient over pi t, N = 200: {coefficient[200]:.5f}")
print(f"1/(N+1) coefficient over pi t, N = 201: {coefficient[201]:.5f}")
for n in (20, 40, 100):
    print(f"N = {n}: D = {split(energy, n):.5f} eV, "
          f"(N+1)D/(pi t) = {(n+1)*split(energy, n)/(np.pi*t):.5f}")
print(f"two-layer exchange at N = {layers}: {split(energy, layers, 2):+.6f} eV")
print(f"two-layer exchange at N = {layers+1}: "
      f"{split(energy, layers+1, 2):+.6f} eV")
print(f"lowest positive level at N = {layers}: {LEVELS[layers][layers//2]:.5f} eV")
print(f"thermal length t/(pi kT) = {t/(np.pi*kT):.2f} layers, "
      f"{spacing*t/(np.pi*kT):.2f} nm")
for n in (10, 20, 40):
    print(f"N = {n}, 300 K: D from level sum = {split(free_energy, n):.6f} eV, "
          f"from Poisson form = {split(free_oscillation, n):.6f} eV")
print(f"odd-film shift -16p/pi^2 at p = {weak} eV: {-16*weak/np.pi**2:.5f} eV")
for hop in (weak, 0.1, t):
    values = ", ".join(f"{plane_split(n, hop):+.5f}" for n in (9, 10, 11))
    print(f"in-plane hopping {hop:.2f} eV: D at N = 9, 10, 11 = {values} eV")
print(f"mesh shift of D (300 to 600 points, isotropic): {mesh_shift:+.1e} eV")
print(f"repulsion U = {repulsion:.2f} eV, N = 5: D without U = "
      f"{split5_free:+.5f} eV")
print(f"  D with U, full diagonalization = {split5_full:+.5f} eV, "
      f"first order = {split5_first:+.5f} eV")
print(f"first-order shift of D by U at N = {layers}: "
      f"{split(first_order_shift, layers):+.5f} eV")
print(f"substrate link {link:.2f} eV: D at N = {layers} = {contact:+.5f} eV")
print(f"lead-length shift (1000 to 2000 sites): {lead_shift:+.1e} eV")
print(f"matched substrate link {t:.2f} eV: D = {matched:+.1e} eV")
print("success")
```

Output:

```
hopping t = 1.00 eV, full bulk bandwidth 4t = 4.00 eV
layer spacing = 0.30 nm, layers N = 10, thickness = 3.00 nm
temperature = 300 K, kT = 0.02585 eV
N = 8: energy per column = -9.51754 eV, splitting energy D = +0.35290 eV
N = 9: energy per column = -10.62750 eV, splitting energy D = -0.31588 eV
N = 10: energy per column = -12.05335 eV, splitting energy D = +0.28769 eV
N = 11: energy per column = -13.19151 eV, splitting energy D = -0.26279 eV
N = 12: energy per column = -14.59246 eV, splitting energy D = +0.24292 eV
even branch at N = 10: -12.05335 eV
odd branch continued to N = 10: -11.91031 eV
branch gap A at N = 10: 0.14304 eV per column
leading law pi t/(2(N+1)): 0.14280 eV
branch gap per atom A/N: 0.01430 eV
leading law for D, pi t/(N+1): 0.28560 eV
1/(N+1) coefficient over pi t, N = 200: -0.16667
1/(N+1) coefficient over pi t, N = 201: 0.33333
N = 20: D = 0.14990 eV, (N+1)D/(pi t) = 1.00199
N = 40: D = 0.07666 eV, (N+1)D/(pi t) = 1.00052
N = 100: D = 0.03111 eV, (N+1)D/(pi t) = 1.00009
two-layer exchange at N = 10: -0.003304 eV
two-layer exchange at N = 11: +0.005022 eV
lowest positive level at N = 10: 0.28463 eV
thermal length t/(pi kT) = 12.31 layers, 3.69 nm
N = 10, 300 K: D from level sum = 0.216012 eV, from Poisson form = 0.215512 eV
N = 20, 300 K: D from level sum = 0.078854 eV, from Poisson form = 0.078781 eV
N = 40, 300 K: D from level sum = 0.014873 eV, from Poisson form = 0.014859 eV
odd-film shift -16p/pi^2 at p = 0.02 eV: -0.03242 eV
in-plane hopping 0.02 eV: D at N = 9, 10, 11 = -0.25104, +0.22284, -0.19795 eV
in-plane hopping 0.10 eV: D at N = 9, 10, 11 = -0.01849, +0.00807, -0.00413 eV
in-plane hopping 1.00 eV: D at N = 9, 10, 11 = -0.00436, +0.00361, -0.00301 eV
mesh shift of D (300 to 600 points, isotropic): -8.4e-06 eV
repulsion U = 1.00 eV, N = 5: D without U = -0.53185 eV
  D with U, full diagonalization = -0.39965 eV, first order = -0.36518 eV
first-order shift of D by U at N = 10: -0.09167 eV
substrate link 0.30 eV: D at N = 10 = +0.21744 eV
lead-length shift (1000 to 2000 sites): +4.0e-05 eV
matched substrate link 1.00 eV: D = +1.5e-06 eV
success
```
